# Why uniform interface dipoles shift threshold but only uneven ones scatter: a numerical check

```python
# RESULT UNDER TEST
# A dipole layer at a high-k/SiO2 interface makes a potential jump Delta(r)
# (gate side minus SiO2 side). Its mean shifts the gate voltage at fixed channel
# density by the mean jump and leaves the silicon potential unchanged.
# Its Fourier parts at wavevector q > 0 give electron energies H(q)*Delta_q and
# the momentum relaxation rate
#   1/tau = (m/pi) * integral_0^pi S(q) H(q)^2 (1-cos(theta)) d(theta),
#   q = 2 k sin(theta/2), S = power spectrum of Delta, m = in-plane mass.
# Atomic units are used inside unless a name or comment says nm or volts.
import numpy as np
from scipy import constants as sc
from scipy.fft import fft2, ifft2
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros

BOHR = sc.physical_constants["Bohr radius"][0]
HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
NM = 1e-9 / BOHR
EV = 1 / HARTREE_EV
PER_CM2 = (100 * BOHR) ** 2
MOBILITY_UNIT = sc.e * BOHR**2 / sc.hbar * 1e4      # cm2/Vs
RATE_UNIT = HARTREE_EV * sc.e / sc.hbar           # 1/s
EPS0_NM = sc.epsilon_0 / sc.e * 1e-9              # elementary charges/(V nm)

# Rough typical inputs for a silicon n-channel SiO2/HfO2 transistor
eps_si, eps_ox, eps_hk = 11.7, 3.9, 20.0
t_nm, h_nm, z0_nm = 0.8, 2.0, 1.5
temperature = 300.0
thermal_volt = sc.k * temperature / sc.e
kT = thermal_volt * EV
mass, mass_z, valleys = 0.19, 0.916, 2
density_cm2 = 5e12
density = density_cm2 * PER_CM2
doping_cm3, intrinsic_cm3 = 1e17, 1e10
mean_jump, rms_jump, patch_nm = -0.3, 0.2, 3.0
site_density_cm2 = 1e14
other_mobility = 250.0

dos = valleys * mass / np.pi
eta = np.log(np.expm1(density / (dos * kT)))
chemical_potential = eta * kT
compressibility = dos * (1 - np.exp(-density / (dos * kT)))


def fermi(energy, mu):
    return 1 / (1 + np.exp((energy - mu) / kT))


# ---------- potential reaching the channel ----------
def bare_transfer(q, t=t_nm * NM, depth=z0_nm * NM):
    gate = np.tanh(q * h_nm * NM)
    denominator = (np.cosh(q * t) * (1 + eps_si * gate / eps_hk)
                   + np.sinh(q * t) * (eps_si / eps_ox + eps_ox * gate / eps_hk))
    return np.exp(-q * depth) / denominator


def reflection(q, t=t_nm * NM):
    top = eps_hk / np.tanh(q * h_nm * NM)
    slope = np.tanh(q * t)
    upward = eps_ox * (top + eps_ox * slope) / (eps_ox + top * slope)
    return (eps_si - upward) / (eps_si + upward)


def sheet_green(q, t=t_nm * NM):
    image = reflection(q, t) * np.exp(-2 * q * z0_nm * NM)
    return 2 * np.pi / (eps_si * q) * (1 + image)


def transfer(q, t=t_nm * NM):
    return bare_transfer(q, t) / (1 + compressibility * sheet_green(q, t))


def grid_transfer(q_nm, separation_nm, screening_per_nm):
    """Finite-difference Poisson solution with two explicit charge sheets."""
    dz = 0.02
    n_si = int(np.ceil((12 / q_nm + z0_nm) / dz))
    n_ox, n_hk = round(t_nm / dz), round(h_nm / dz)
    eps = np.r_[np.full(n_si, eps_si), np.full(n_ox, eps_ox),
                np.full(n_hk, eps_hk)]
    pair = eps[:-1] + eps[1:]
    diagonal = pair / dz + q_nm**2 * pair * dz / 2
    channel = n_si - 1 - round(z0_nm / dz)
    diagonal[channel] += screening_per_nm
    source = np.zeros(len(diagonal))
    upper = n_si - 1 + n_ox
    source[upper] += eps_ox / separation_nm
    source[upper - round(separation_nm / dz)] -= eps_ox / separation_nm
    band = np.zeros((3, len(diagonal)))
    band[0, 1:] = -eps[1:-1] / dz
    band[1] = diagonal
    band[2, :-1] = -eps[1:-1] / dz
    return -solve_banded((1, 1), band, source)[channel]


screening_nm = 4 * np.pi * compressibility * NM
transfer_error = 0.0
for q_nm in (0.2, 0.5, 1.0, 1.5):
    for screen, formula in ((0.0, bare_transfer), (screening_nm, transfer)):
        thin = (2 * grid_transfer(q_nm, 0.02, screen)
                - grid_transfer(q_nm, 0.04, screen))
        error = abs(thin / formula(q_nm / NM) - 1)
        transfer_error = max(transfer_error, error)
assert transfer_error < 3e-3      # second-order remainder in sheet separation
series_thickness = (z0_nm / eps_si + t_nm / eps_ox + h_nm / eps_hk) * NM
uniform_screened = 1 / (1 + 4 * np.pi * compressibility * series_thickness)
assert abs(bare_transfer(1e-5 / NM) - 1) < 1e-3
assert abs(transfer(1e-5 / NM) / uniform_screened - 1) < 1e-3

# ---------- uniform dipole in a nonlinear transistor stack (nm, volts) ----------
# Carriers are classical (Boltzmann) here. Degeneracy and quantization would change
# the gate voltages and the density at fixed gate voltage, but not the shift.
si_part = -300 * np.sinh(6 * np.linspace(1, 0, 401)) / np.sinh(6)
z_nodes = np.r_[si_part, t_nm * np.arange(1, 9) / 8,
                t_nm + h_nm * np.arange(1, 11) / 10]
cell = np.diff(z_nodes)
middle = (z_nodes[1:] + z_nodes[:-1]) / 2
cell_eps = np.where(middle < 0, eps_si, np.where(middle < t_nm, eps_ox, eps_hk))
link = EPS0_NM * cell_eps / cell
si_volume = np.zeros(len(z_nodes))
si_volume[:-1] += cell * (middle < 0) / 2
si_volume[1:] += cell * (middle < 0) / 2
n_silicon = len(si_part)
doping = doping_cm3 * 1e-21
intrinsic = intrinsic_cm3 * 1e-21


def solve_stack(gate_volts, jump):
    phi = np.zeros(len(z_nodes))
    phi[-1] = gate_volts
    sheets = np.zeros(len(z_nodes))
    upper = n_silicon - 1 + 8
    charge = EPS0_NM * eps_ox * jump / (t_nm / 8)
    sheets[upper] += charge
    sheets[upper - 1] -= charge
    for _ in range(600):
        electrons = intrinsic**2 / doping * np.exp(phi / thermal_volt)
        holes = doping * np.exp(-phi / thermal_volt)
        flux = link * np.diff(phi)
        residual = (np.diff(flux) + sheets[1:-1]
                    + si_volume[1:-1] * (holes - electrons - doping)[1:-1])
        band = np.zeros((3, len(phi) - 2))
        band[0, 1:] = link[1:-1]
        band[1] = -(link[:-1] + link[1:]) - (
            si_volume * (holes + electrons) / thermal_volt)[1:-1]
        band[2, :-1] = link[1:-1]
        step = solve_banded((1, 1), band, -residual)
        largest = np.max(np.abs(step[:n_silicon - 1]))
        phi[1:-1] += step * min(1.0, 0.04 / max(largest, 1e-30))
        if np.max(np.abs(step)) < 1e-9:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    electrons = intrinsic**2 / doping * np.exp(phi / thermal_volt)
    holes = doping * np.exp(-phi / thermal_volt)
    inversion = np.sum(si_volume * electrons) * 1e14
    depletion = np.sum(si_volume * (doping - holes)) * 1e14
    return phi, inversion, depletion


def gate_for_density(jump):
    return brentq(lambda v: np.log(solve_stack(v, jump)[1] / density_cm2),
                  0.3, 2.5, xtol=1e-9)


gate_plain = gate_for_density(0.0)
gate_dipole = gate_for_density(mean_jump)
phi_plain, _, depletion_cm2 = solve_stack(gate_plain, 0.0)
phi_dipole = solve_stack(gate_dipole, mean_jump)[0]
silicon_difference = np.max(np.abs((phi_plain - phi_dipole)[:n_silicon]))
same_gate_density = solve_stack(gate_plain, mean_jump)[1]
assert abs(gate_dipole - gate_plain - mean_jump) < 1e-6
assert silicon_difference < 1e-6

# ---------- momentum relaxation and its test by wave propagation ----------
angle_x, angle_w = np.polynomial.legendre.leggauss(80)
theta = np.pi * (angle_x + 1) / 2
theta_weight = np.pi * angle_w / 2


def momentum_rate(k, spectrum, m):
    q = 2 * np.asarray(k)[:, None] * np.sin(theta / 2)
    return m / np.pi * np.sum(theta_weight * spectrum(q) * (1 - np.cos(theta)), axis=1)


# In this test hbar = mass = initial wavevector = correlation length = 1.
points, spacing, time_step = 128, np.pi / 4, 0.25
axis_k = 2 * np.pi * np.fft.fftfreq(points, spacing)
kx, ky = np.meshgrid(axis_k, axis_k, indexing="ij")
axis_x = spacing * np.arange(points)
drift = np.exp(-0.5j * time_step * (kx**2 + ky**2))
wave_rms = 0.06


def propagated_momentum(potential):
    kick = np.exp(-1j * time_step * potential)
    wave_k = fft2(np.exp(1j * axis_x)[:, None] * np.ones((1, points)))
    record = []
    for step in range(1, 161):
        wave_k = fft2(ifft2(wave_k) * kick) * drift
        if step in (40, 160):
            weight = np.abs(wave_k) ** 2
            record.append(np.sum(weight * kx) / np.sum(weight))
    return np.array(record)


def wave_spectrum(q):
    return np.pi * wave_rms**2 * np.exp(-q**2 / 4)


rng = np.random.default_rng(1)
amplitude = np.sqrt(wave_spectrum(np.hypot(kx, ky))) / spacing
momenta = np.zeros(2)
samples = 24
for _ in range(samples):
    noise = rng.standard_normal((points, points))
    momenta += propagated_momentum(ifft2(fft2(noise) * amplitude).real) / samples
wave_rate = np.log(momenta[0] / momenta[1]) / (120 * time_step)
golden_rate = momentum_rate([1.0], wave_spectrum, 1.0)[0]
ordered = wave_rms * (np.cos(3 * axis_x)[:, None] + np.cos(3 * axis_x)[None, :])
ordered_loss = 1 - propagated_momentum(ordered)[1]
random_loss = 1 - momenta[1]
assert abs(wave_rate / golden_rate - 1) < 0.08     # finite number of samples
assert abs(ordered_loss) < 0.02 and random_loss > 0.1

# ---------- spectrum of independently placed dipoles (nm, volts) ----------
box, count = 20.0, 400
place = rng.uniform(0, box, (3000, count))
single = mean_jump / (count / box**2)
site_ratio = []
for order in (1, 3, 7):
    total = single * np.sum(np.exp(2j * np.pi * order / box * place), axis=1)
    measured = np.mean(np.abs(total) ** 2) / box**2
    site_ratio.append(measured / (mean_jump**2 / (count / box**2)))
assert np.max(np.abs(np.array(site_ratio) - 1)) < 0.1   # sampling noise

# ---------- mobility ----------
energy_x, energy_w = np.polynomial.legendre.leggauss(120)
energies = 12.5 * (energy_x + 1) * kT
energy_weight = 12.5 * energy_w * kT
occupation = fermi(energies, chemical_potential)
thermal_weight = energy_weight * energies * occupation * (1 - occupation) / kT


def patch_spectrum(q, length_nm=patch_nm):
    length = length_nm * NM
    return np.pi * (rms_jump * EV * length) ** 2 * np.exp(-(q * length) ** 2 / 4)


def mobility(spectrum):
    rate = momentum_rate(np.sqrt(2 * mass * energies), spectrum, mass)
    average = np.sum(thermal_weight / rate) / np.sum(thermal_weight)
    return average / mass * MOBILITY_UNIT


def example_spectrum(q):
    return patch_spectrum(q) * transfer(q) ** 2


mobility_main = mobility(example_spectrum)
mobility_bare = mobility(lambda q: patch_spectrum(q) * bare_transfer(q) ** 2)
site_spectrum = (mean_jump * EV) ** 2 / (site_density_cm2 * PER_CM2)
mobility_sites = mobility(lambda q: site_spectrum * transfer(q) ** 2)

# Direct sums over a two-dimensional momentum grid
k_max = np.sqrt(2 * mass * 25 * kT)
axis = np.linspace(-k_max, k_max, 401)
gx, gy = np.meshgrid(axis, axis, indexing="ij")
grid_energy = (gx**2 + gy**2) / (2 * mass)
state_weight = 2 * valleys * (axis[1] - axis[0]) ** 2 / (2 * np.pi) ** 2


def grid_density(mu):
    return state_weight * np.sum(fermi(grid_energy, mu))


k_table = np.linspace(1e-4 * k_max, 1.5 * k_max, 500)
tau_table = 1 / momentum_rate(k_table, example_spectrum, mass)
grid_tau = np.interp(np.hypot(gx, gy), k_table, tau_table)
grid_f = fermi(grid_energy, chemical_potential)
conductivity = state_weight * np.sum(
    grid_tau * (gx / mass) ** 2 * grid_f * (1 - grid_f) / kT)
grid_mobility = conductivity / grid_density(chemical_potential) * MOBILITY_UNIT
change = 0.001 * kT
slope = (grid_density(chemical_potential + change)
         - grid_density(chemical_potential - change)) / (2 * change)
assert abs(grid_density(chemical_potential) / density - 1) < 2e-3
assert abs(slope / compressibility - 1) < 2e-3
assert abs(grid_mobility / mobility_main - 1) < 0.01

# ---------- size of neglected effects ----------
# Wavevector-dependent static screening at the temperature of use
s_nodes = (energy_x + 1) / 2
s_weights = energy_w / 2


def finite_q_transfer(q):
    edge = q**2 / (8 * mass)
    reduction = np.zeros_like(q)
    for s, weight in zip(s_nodes, s_weights):
        f = fermi(edge * (1 - s**2), chemical_potential)
        reduction += weight * 2 * edge * s**2 * f * (1 - f) / kT
    response = compressibility - dos * reduction
    return bare_transfer(q) / (1 + response * sheet_green(q))


mobility_finite_q = mobility(lambda q: patch_spectrum(q) * finite_q_transfer(q) ** 2)

# Smooth channel density proportional to z^2 exp(-beta z), with the same mean depth
z_width = 0.04 * NM
z_channel = (np.arange(250) + 0.5) * z_width
beta = 3 / (z0_nm * NM)
profile = z_channel**2 * np.exp(-beta * z_channel)
profile /= np.sum(profile)
distance = np.abs(z_channel[:, None] - z_channel[None, :])
q_table = np.linspace(0.002, 4.5, 120) / NM
thick_table = []
for q in q_table:
    form = profile @ np.exp(-q * z_channel)
    double = profile @ np.exp(-q * distance) @ profile
    green = 2 * np.pi / (eps_si * q) * (double + reflection(q) * form**2)
    thick_table.append(bare_transfer(q, depth=0.0) * form
                       / (1 + compressibility * green))
mobility_thick = mobility(
    lambda q: patch_spectrum(q) * np.interp(q, q_table, thick_table) ** 2)

# Subbands in a triangular well
field = 4 * np.pi * (depletion_cm2 * PER_CM2 + density / 2) / eps_si
zeros = -ai_zeros(6)[0]
levels = []
for normal_mass, plane_mass, degeneracy in (
        (mass_z, mass, 2), (mass, np.sqrt(mass * mass_z), 4)):
    for zero in zeros:
        levels.append((zero * (field**2 / (2 * normal_mass)) ** (1 / 3),
                       degeneracy * plane_mass / np.pi))
levels = np.array(levels)


def subband_densities(mu):
    return levels[:, 1] * kT * np.logaddexp(0, (mu - levels[:, 0]) / kT)


mu_subbands = brentq(lambda mu: np.sum(subband_densities(mu)) - density,
                     -1 * EV, 1 * EV)
lowest_fraction = subband_densities(mu_subbands)[0] / density
ground_energy = levels[0, 0]
well_depth_nm = 2 * ground_energy / (3 * field) / NM

# Strength of disorder, finite dipole thickness (all of it within the SiO2),
# oxide field and tunnelling
q_fine = np.linspace(1e-4, 5, 4000) / NM
integrand = q_fine * example_spectrum(q_fine) / (2 * np.pi)
channel_rms = np.sqrt(np.sum((integrand[1:] + integrand[:-1]) / 2 * np.diff(q_fine)))
born_parameter = mass * channel_rms * (patch_nm * NM) ** 2
thin_value = transfer(0.5 / NM)
thick_dipole_ratio = (grid_transfer(0.5, 0.3, screening_nm) / thin_value) ** 2
ox_field = (density_cm2 + depletion_cm2) * 1e-14 / (EPS0_NM * eps_ox)   # V/nm
hk_field = ox_field * eps_ox / eps_hk
barrier_ox_ev, barrier_hk_ev, mass_ox, mass_hk = 3.1, 1.5, 0.5, 0.2
ground_ev = ground_energy / EV
ox_height = barrier_ox_ev - ground_ev - ox_field * t_nm / 2
hk_height = barrier_hk_ev - ground_ev - ox_field * t_nm - hk_field * h_nm / 2
exponent = 2 * NM * (t_nm * np.sqrt(2 * mass_ox * ox_height * EV)
                     + h_nm * np.sqrt(2 * mass_hk * hk_height * EV))
bounce_time = 2 * np.sqrt(2 * mass_z * ground_energy) / field
tunnel_rate = np.exp(-exponent) / bounce_time * RATE_UNIT
mean_energy = (np.sum(energy_weight * energies * occupation)
               / np.sum(energy_weight * occupation))
mean_k = np.sqrt(2 * mass * mean_energy)
mean_rate = momentum_rate([mean_k], example_spectrum, mass)[0]
free_path_nm = mean_k / mass / mean_rate / NM
site_spacing_nm = 1e7 / np.sqrt(site_density_cm2)

# ---------- printed results ----------
print(f"SiO2, HfO2 thickness; channel depth: {t_nm}, {h_nm}, {z0_nm} nm")
print(f"permittivities Si, SiO2, HfO2: {eps_si}, {eps_ox}, {eps_hk}")
print(f"temperature {temperature:.0f} K; thermal energy {thermal_volt:.5f} eV")
print(f"in-plane mass {mass} m_e; valleys {valleys}; density {density_cm2:.1e} cm^-2")
print(f"doping {doping_cm3:.1e} cm^-3; intrinsic density {intrinsic_cm3:.1e} cm^-3")
print(f"dipole mean {mean_jump} V; rms {rms_jump} V; patch length {patch_nm} nm")
print(f"gate voltage from flat band, no dipole: {gate_plain:.4f} V")
print(f"gate voltage at same density, dipole: {gate_dipole:.4f} V")
print(f"gate-voltage shift: {gate_dipole-gate_plain:.6f} V")
print(f"largest silicon potential difference: {silicon_difference:.1e} V")
print(f"density with dipole at old gate voltage: {same_gate_density:.3e} cm^-2")
print(f"depletion charge density: {depletion_cm2:.3e} cm^-2")
print(f"compressibility: {compressibility/PER_CM2*EV:.3e} cm^-2 eV^-1")
print(f"screened transfer at q -> 0: {uniform_screened:.4f}")
for q_nm in (0.2, 0.5, 1.0, 2.0):
    q = q_nm / NM
    print(f"q={q_nm} nm^-1: bare H={bare_transfer(q):.5f}, screened H={transfer(q):.5f}")
print(f"largest relative error of H against grid: {transfer_error:.1e}")
print(f"wave test: measured/golden-rule rate = {wave_rate/golden_rate:.3f}")
print(f"wave test momentum loss, random: {100*random_loss:.2f} %")
print(f"wave test momentum loss, ordered (oscillating, at last step): {100*ordered_loss:.2f} %")
print("random-site spectrum/formula:", " ".join(f"{r:.3f}" for r in site_ratio))
print(f"mean kinetic energy {mean_energy/EV:.4f} eV; its 2k {2*mean_k*NM:.3f} nm^-1")
print(f"relaxation rate at mean energy: {mean_rate*RATE_UNIT:.3e} s^-1")
print(f"mean free path from dipole disorder alone: {free_path_nm:.1f} nm")
print(f"patch-limited mobility: {mobility_main:.0f} cm2/Vs")
print(f"same without channel screening: {mobility_bare:.0f} cm2/Vs")
print(f"same from momentum-grid sum: {grid_mobility:.0f} cm2/Vs")
combined = 1 / (1 / mobility_main + 1 / other_mobility)
print(f"assumed other mobility {other_mobility:.0f}; combined {combined:.1f} cm2/Vs")
for length in (0.5, 1.0, 2.0, 4.0, 8.0):
    value = mobility(lambda q: patch_spectrum(q, length) * transfer(q) ** 2)
    print(f"patch length {length} nm: mobility {value:.3e} cm2/Vs")
for thickness in (0.5, 1.5, 3.0):
    value = mobility(lambda q: patch_spectrum(q) * transfer(q, thickness * NM) ** 2)
    print(f"SiO2 thickness {thickness} nm: mobility {value:.3e} cm2/Vs")
print(f"random sites {site_density_cm2:.1e} cm^-2: mobility {mobility_sites:.3e} cm2/Vs")
print(f"ordered-site spacing {site_spacing_nm:.2f} nm; G {2*np.pi/site_spacing_nm:.3f} nm^-1")
print(f"2k at ten thermal energies: {2*np.sqrt(20*mass*kT)*NM:.3f} nm^-1")
print(f"mobility with finite-q screening: {mobility_finite_q:.0f} cm2/Vs")
print(f"mobility with smooth channel profile: {mobility_thick:.0f} cm2/Vs")
print(f"lowest-subband fraction in triangular well: {lowest_fraction:.3f}")
print(f"triangular-well mean depth: {well_depth_nm:.3f} nm")
print(f"rms screened channel energy: {channel_rms/EV:.4f} eV")
print(f"disorder strength m U Lambda^2/hbar^2: {born_parameter:.3f}")
print(f"H^2 ratio, 0.3 nm/thin dipole at 0.5 nm^-1: {thick_dipole_ratio:.3f}")
print(f"SiO2 field: {10*ox_field:.2f} MV/cm")
print(f"rough barriers SiO2, HfO2: {barrier_ox_ev}, {barrier_hk_ev} eV")
print(f"rough tunnelling masses SiO2, HfO2: {mass_ox}, {mass_hk} m_e")
print(f"estimated gate tunnelling rate: {tunnel_rate:.1e} s^-1")
print("finished without a failed check")
```

Running it gives:

```
SiO2, HfO2 thickness; channel depth: 0.8, 2.0, 1.5 nm
permittivities Si, SiO2, HfO2: 11.7, 3.9, 20.0
temperature 300 K; thermal energy 0.02585 eV
in-plane mass 0.19 m_e; valleys 2; density 5.0e+12 cm^-2
doping 1.0e+17 cm^-3; intrinsic density 1.0e+10 cm^-3
dipole mean -0.3 V; rms 0.2 V; patch length 3.0 nm
gate voltage from flat band, no dipole: 1.3502 V
gate voltage at same density, dipole: 1.0502 V
gate-voltage shift: -0.300000 V
largest silicon potential difference: 9.3e-12 V
density with dipole at old gate voltage: 9.870e+12 cm^-2
depletion charge density: 1.094e+12 cm^-2
compressibility: 1.118e+14 cm^-2 eV^-1
screened transfer at q -> 0: 0.1024
q=0.2 nm^-1: bare H=0.42775, screened H=0.08751
q=0.5 nm^-1: bare H=0.16540, screened H=0.05894
q=1.0 nm^-1: bare H=0.04532, screened H=0.02409
q=2.0 nm^-1: bare H=0.00426, screened H=0.00298
largest relative error of H against grid: 3.2e-04
wave test: measured/golden-rule rate = 0.989
wave test momentum loss, random: 19.28 %
wave test momentum loss, ordered (oscillating, at last step): 0.49 %
random-site spectrum/formula: 1.024 1.002 0.976
mean kinetic energy 0.0348 eV; its 2k 0.833 nm^-1
relaxation rate at mean energy: 3.666e+12 s^-1
mean free path from dipole disorder alone: 69.2 nm
patch-limited mobility: 9305 cm2/Vs
same without channel screening: 888 cm2/Vs
same from momentum-grid sum: 9306 cm2/Vs
assumed other mobility 250; combined 243.5 cm2/Vs
patch length 0.5 nm: mobility 1.149e+05 cm2/Vs
patch length 1.0 nm: mobility 3.276e+04 cm2/Vs
patch length 2.0 nm: mobility 1.262e+04 cm2/Vs
patch length 4.0 nm: mobility 8.482e+03 cm2/Vs
patch length 8.0 nm: mobility 9.482e+03 cm2/Vs
SiO2 thickness 0.5 nm: mobility 5.588e+03 cm2/Vs
SiO2 thickness 1.5 nm: mobility 2.429e+04 cm2/Vs
SiO2 thickness 3.0 nm: mobility 1.128e+05 cm2/Vs
random sites 1.0e+14 cm^-2: mobility 3.830e+04 cm2/Vs
ordered-site spacing 1.00 nm; G 6.283 nm^-1
2k at ten thermal energies: 2.271 nm^-1
mobility with finite-q screening: 7802 cm2/Vs
mobility with smooth channel profile: 4801 cm2/Vs
lowest-subband fraction in triangular well: 0.739
triangular-well mean depth: 1.415 nm
rms screened channel energy: 0.0118 eV
disorder strength m U Lambda^2/hbar^2: 0.265
H^2 ratio, 0.3 nm/thin dipole at 0.5 nm^-1: 1.030
SiO2 field: 2.83 MV/cm
rough barriers SiO2, HfO2: 3.1, 1.5 eV
rough tunnelling masses SiO2, HfO2: 0.5, 0.2 m_e
estimated gate tunnelling rate: 9.1e+04 s^-1
finished without a failed check
```
